# Folding cubic SiC [111] phonon branches into 4H and 6H polytypes: a numerical check

```python
"""
Result under test: zone-centre phonons of 4H and 6H stackings follow from the
cubic [111] branches at x = q*d/pi = 2*m/n, with n bilayers per cell.
Longitudinal: A1 (m even), B1 (m odd). Transverse: E1 (m even), E2 (m odd).
Interior x gives two modes per branch, x = 0 and x = 1 give one.
d: bilayer spacing; q: wavevector; alpha, beta: bond-parallel and
bond-transverse spring constants. Mirrors sigma_v are true mirrors and
sigma_d are glide planes. No macroscopic electric field is included.
"""
import itertools
import numpy as np
from scipy import constants as const

d = 0.25e-9
alpha, beta = 200.0, 20.0
second_spring, stacking_spring = 10.0, 1.0
m_heavy, m_light = 28 * const.atomic_mass, 12 * const.atomic_mass
a_hex = d * np.sqrt(1.5)
a1 = np.array([a_hex, 0.0, 0.0])
a2 = np.array([-a_hex / 2, a_hex * np.sqrt(3) / 2, 0.0])
z_axis = np.array([0.0, 0.0, 1.0])
lateral = {"A": 0 * a1, "B": (a1 + 2 * a2) / 3, "C": (2 * a1 + a2) / 3}

# Each entry: distance, parallel constant, transverse constant.
nearest = [(0.75 * d, alpha, beta)]
with_second = nearest + [(a_hex, second_spring, 0.0)]
with_stacking = nearest + [(1.25 * d, stacking_spring, stacking_spring)]


def crystal(sequence):
    cell = np.array([a1, a2, len(sequence) * d * z_axis])
    positions, masses = [], []
    for layer, letter in enumerate(sequence):
        base = lateral[letter] + layer * d * z_axis
        positions += [base, base + 0.75 * d * z_axis]
        masses += [m_heavy, m_light]
    return cell, np.array(positions), np.array(masses)


def dynamical_matrix(cell, positions, masses, springs, q=0.0):
    shifts = np.array(list(itertools.product(range(-3, 4), repeat=3))) @ cell
    count = len(positions)
    matrix = np.zeros((3 * count, 3 * count), complex)
    for i in range(count):
        for j in range(count):
            vectors = positions[j] + shifts - positions[i]
            lengths = np.linalg.norm(vectors, axis=1)
            for radius, parallel, transverse in springs:
                for v in vectors[abs(lengths - radius) < 1e-6 * d]:
                    unit = v / np.linalg.norm(v)
                    along = np.outer(unit, unit)
                    force = parallel * along + transverse * (np.eye(3) - along)
                    si, sj = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
                    matrix[si, si] += force / masses[i]
                    matrix[si, sj] -= (force * np.exp(1j * q * v[2])
                                       / np.sqrt(masses[i] * masses[j]))
    return matrix


def cubic_branches(x, springs):
    """Squared angular frequencies from the two-atom fcc primitive cell."""
    cell = np.array([a1, a2, lateral["B"] + d * z_axis])
    positions = np.array([0 * z_axis, 0.75 * d * z_axis])
    masses = np.array([m_heavy, m_light])
    D = dynamical_matrix(cell, positions, masses, springs, np.pi * x / d)
    parts = [D[np.ix_([k, k + 3], [k, k + 3])] for k in range(3)]
    for k, l in itertools.permutations(range(3), 2):
        assert np.max(abs(D[np.ix_([k, k+3], [l, l+3])])) < 1e-10 * abs(D).max()
    assert np.allclose(np.linalg.eigvalsh(parts[0]),
                       np.linalg.eigvalsh(parts[1]), rtol=0,
                       atol=1e-10 * abs(D).max())
    return {"L": np.linalg.eigvalsh(parts[2]),
            "T": np.linalg.eigvalsh(parts[0])}


def chain_formula(k1, k2, x):
    mu = m_heavy * m_light / (m_heavy + m_light)
    centre = (k1 + k2) / (2 * mu)
    product = 4*k1*k2*np.sin(np.pi*x/2)**2 / (m_heavy*m_light)
    root = np.sqrt(centre**2 - product)
    return np.array([centre - root, centre + root])


# Character columns: identity, C6, C3, C2, true mirror, glide plane.
characters = {"A1": [1, 1, 1, 1, 1, 1], "A2": [1, 1, 1, 1, -1, -1],
              "B1": [1, -1, 1, -1, 1, -1], "B2": [1, -1, 1, -1, -1, 1],
              "E1": [2, 1, -1, -2, 0, 0], "E2": [2, -1, -1, 2, 0, 0]}


def find_symmetries(cell, positions, masses):
    inverse = np.linalg.inv(cell)
    found = []
    for k, mirror, flip in itertools.product(range(6), (1, -1), (1, -1)):
        c, s = np.cos(k * np.pi / 3), np.sin(k * np.pi / 3)
        R = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
        R = R @ np.diag([1, mirror, flip])
        for target in np.where(masses == masses[0])[0]:
            shift = positions[target] - R @ positions[0]
            moved = positions @ R.T + shift
            delta = (positions[None] - moved[:, None]) @ inverse
            delta -= np.round(delta)
            match = np.all(abs(delta) < 1e-6, axis=2)
            match &= masses[None] == masses[:, None]
            if not np.all(match.sum(axis=1) == 1):
                continue
            half = int(round(2 * (shift @ inverse)[2])) % 2
            if mirror == 1:
                trace = int(round(np.trace(R[:2, :2])))
                kind = {2: 0, 1: 1, -1: 2, -2: 3}[trace]
            else:
                kind = 4 + half
            T = np.zeros((3 * len(positions),) * 2)
            for old, new in enumerate(np.argmax(match, axis=1)):
                T[3*new:3*new + 3, 3*old:3*old + 3] = R
            found.append((R, half, kind, T))
    assert len(found) == 12
    assert all(R[2, 2] > 0 for R, _, _, _ in found)
    assert [sum(g[2] == k for g in found) for k in range(6)] == [1, 2, 2, 1, 3, 3]
    assert all(half == (kind in (1, 3, 5)) for _, half, kind, _ in found)
    return found


def solve_subspace(projector, D):
    values, vectors = np.linalg.eigh(projector)
    basis = vectors[:, values > 0.5]
    squares, modes = np.linalg.eigh(basis.T @ D @ basis)
    return squares, basis @ modes


def terahertz(squares):
    return np.sqrt(np.maximum(squares, 0)) / (2 * np.pi * 1e12)


def row(values):
    return " ".join(f"{value:.3f}" for value in values)


k_long = ((alpha + 8 * beta) / 3, alpha)
k_trans = ((4 * alpha + 5 * beta) / 3, beta)
scale = (alpha + beta) / m_light
x_points = [0, 1/3, 1/2, 2/3, 1]
cubic_table = []
for x in x_points:
    branches = cubic_branches(x, nearest)
    assert np.allclose(branches["L"], chain_formula(*k_long, x),
                       rtol=0, atol=1e-9 * scale)
    assert np.allclose(branches["T"], chain_formula(*k_trans, x),
                       rtol=0, atol=1e-9 * scale)
    cubic_table.append([branches["T"][0], branches["L"][0],
                        branches["T"][1], branches["L"][1]])
assert np.isclose(cubic_table[0][2], cubic_table[0][3], rtol=1e-10)

print(f"Model masses: {m_heavy/const.atomic_mass:.0f}, "
      f"{m_light/const.atomic_mass:.0f} u")
print(f"Bilayer spacing d: {d*1e9:.2f} nm")
print(f"Wavevector at x=1: {np.pi/d:.4e} 1/m")
print(f"alpha, beta: {alpha:.0f}, {beta:.0f} N/m")
print(f"Longitudinal K1, K2: {k_long[0]:.1f}, {k_long[1]:.1f} N/m")
print(f"Transverse K1, K2: {k_trans[0]:.1f}, {k_trans[1]:.1f} N/m")
print(f"Second-neighbour test spring: {second_spring:.1f} N/m")
print(f"Stacking-dependent spring: {stacking_spring:.1f} N/m")
print("Cubic frequencies TA, LA, TO, LO:")
for x, squares in zip(x_points, cubic_table):
    print(f"  x={x:.4f}: {row(terahertz(np.array(squares)))} THz")
print("Same cubic frequencies, converted:")
for x, squares in zip(x_points, cubic_table):
    wave_numbers = terahertz(np.array(squares)) * 1e12 / (100 * const.c)
    print(f"  x={x:.4f}: " + " ".join(f"{v:.1f}" for v in wave_numbers)
          + " cm^-1")

for name, sequence in (("4H", "ABCB"), ("6H", "ABCACB")):
    cell, positions, masses = crystal(sequence)
    n = len(sequence)
    symmetries = find_symmetries(cell, positions, masses)
    projectors = {}
    multiplicity = {}
    for label, chi in characters.items():
        P = chi[0] / 12 * sum(chi[kind] * T for _, _, kind, T in symmetries)
        assert np.allclose(P @ P, P, atol=1e-10)
        projectors[label] = P
        multiplicity[label] = int(round(np.trace(P) / chi[0]))
    assert multiplicity == {"A1": n, "A2": 0, "B1": n, "B2": 0,
                            "E1": n, "E2": n}

    # Vector and symmetric-tensor content determine infrared/Raman activity.
    vector_content, tensor_content = {}, {}
    for label, chi in characters.items():
        vector_content[label] = round(sum(chi[k] * np.trace(R)
                                          for R, _, k, _ in symmetries) / 12)
        tensor_content[label] = round(sum(
            chi[k] * (np.trace(R)**2 + np.trace(R @ R)) / 2
            for R, _, k, _ in symmetries) / 12)
    assert vector_content == {"A1": 1, "A2": 0, "B1": 0, "B2": 0,
                              "E1": 1, "E2": 0}
    assert tensor_content == {"A1": 2, "A2": 0, "B1": 0, "B2": 0,
                              "E1": 1, "E2": 1}

    print(f"{name}: modes per branch and labels (longitudinal, transverse)")
    for m in range(n // 2 + 1):
        copies = 1 if m in (0, n // 2) else 2
        labels = ("A1", "E1") if m % 2 == 0 else ("B1", "E2")
        print(f"  x={2*m/n:.4f}: {copies} mode(s), {labels[0]}, {labels[1]}")
        for sign in (1, -1):
            for axis, label in ((2, labels[0]), (0, labels[1]), (1, labels[1])):
                wave = np.zeros((n, 2, 3), complex)
                phases = np.exp(2j * np.pi * sign * m * np.arange(n) / n)
                wave[:, 0, axis] = 0.7 * phases
                wave[:, 1, axis] = (0.2 + 0.5j) * phases
                flat = wave.ravel()
                assert np.allclose(projectors[label] @ flat, flat, atol=1e-10)

    for springs in (nearest, with_second):
        D = dynamical_matrix(cell, positions, masses, springs).real
        assert all(np.allclose(T @ D, D @ T, rtol=0, atol=1e-9 * scale)
                   for _, _, _, T in symmetries)
        predicted = {label: [] for label in ("A1", "B1", "E1", "E2")}
        for m in range(n // 2 + 1):
            copies = 1 if m in (0, n // 2) else 2
            branches = cubic_branches(2 * m / n, springs)
            for polarization, even, odd in (("L", "A1", "B1"),
                                             ("T", "E1", "E2")):
                label = even if m % 2 == 0 else odd
                predicted[label] += list(branches[polarization]) * copies
        for label in predicted:
            squares, _ = solve_subspace(projectors[label], D)
            expected = np.repeat(np.sort(predicted[label]), characters[label][0])
            assert np.allclose(squares, expected, rtol=0, atol=1e-8 * scale)
            if springs is nearest:
                frequencies = terahertz(squares[::characters[label][0]])
                print(f"  {label}: {row(frequencies)} THz")

    plain = dynamical_matrix(cell, positions, masses, nearest).real
    changed = dynamical_matrix(cell, positions, masses, with_stacking).real
    assert all(np.allclose(T @ changed, changed @ T, rtol=0, atol=1e-9 * scale)
               for _, _, _, T in symmetries)
    cases = [("TA", 2 / n, "E2", 0), ("LA", 2 / n, "B1", 0)]
    if n == 6:
        cases.append(("TA", 4 / n, "E1", 1))
    for branch, x, label, first in cases:
        squares, _ = solve_subspace(projectors[label], changed)
        frequencies = terahertz(squares[::characters[label][0]])
        pair = frequencies[first:first + 2]
        assert pair[1] - pair[0] > 1e-3
        print(f"  Split {branch}, x={x:.4f}, {label}: {row(pair)} THz; "
              f"gap {pair[1]-pair[0]:.3f} THz")

    if n == 4:
        weights = []
        for D in (plain, changed):
            _, modes = solve_subspace(projectors["E1"], D)
            mode = modes[:, 2].reshape(n, 2, 3)
            weights.append(np.sum(abs(mode.sum(axis=0))**2) / n)
        assert weights[0] < 1e-12 and weights[1] > 1e-8
        print(f"  x=0 weight in TA x=1 E1 mode after change: {weights[1]:.3e}")

print("all assertions hold")
```

Output:

```
Model masses: 28, 12 u
Bilayer spacing d: 0.25 nm
Wavevector at x=1: 1.2566e+10 1/m
alpha, beta: 200, 20 N/m
Longitudinal K1, K2: 120.0, 200.0 N/m
Transverse K1, K2: 300.0, 20.0 N/m
Second-neighbour test spring: 10.0 N/m
Stacking-dependent spring: 1.0 N/m
Cubic frequencies TA, LA, TO, LO:
  x=0.0000: 0.000 0.000 24.106 24.106 THz
  x=0.3333: 2.691 5.493 23.956 23.472 THz
  x=0.5000: 3.830 8.020 23.800 22.733 THz
  x=0.6667: 4.723 10.230 23.639 21.828 THz
  x=1.0000: 5.493 12.515 23.472 20.603 THz
Same cubic frequencies, converted:
  x=0.0000: 0.0 0.0 804.1 804.1 cm^-1
  x=0.3333: 89.8 183.2 799.1 783.0 cm^-1
  x=0.5000: 127.8 267.5 793.9 758.3 cm^-1
  x=0.6667: 157.5 341.2 788.5 728.1 cm^-1
  x=1.0000: 183.2 417.4 783.0 687.3 cm^-1
4H: modes per branch and labels (longitudinal, transverse)
  x=0.0000: 1 mode(s), A1, E1
  x=0.5000: 2 mode(s), B1, E2
  x=1.0000: 1 mode(s), A1, E1
  A1: 0.000 12.515 20.603 24.106 THz
  B1: 8.020 8.020 22.733 22.733 THz
  E1: 0.000 5.493 23.472 24.106 THz
  E2: 3.830 3.830 23.800 23.800 THz
  Split TA, x=0.5000, E2: 3.830 3.934 THz; gap 0.104 THz
  Split LA, x=0.5000, B1: 8.020 8.103 THz; gap 0.083 THz
  x=0 weight in TA x=1 E1 mode after change: 2.227e-06
6H: modes per branch and labels (longitudinal, transverse)
  x=0.0000: 1 mode(s), A1, E1
  x=0.3333: 2 mode(s), B1, E2
  x=0.6667: 2 mode(s), A1, E1
  x=1.0000: 1 mode(s), B1, E2
  A1: 0.000 10.230 10.230 21.828 21.828 24.106 THz
  B1: 5.493 5.493 12.515 20.603 23.472 23.472 THz
  E1: 0.000 4.723 4.723 23.639 23.639 24.106 THz
  E2: 2.691 2.691 5.493 23.472 23.956 23.956 THz
  Split TA, x=0.3333, E2: 2.691 2.741 THz; gap 0.050 THz
  Split LA, x=0.3333, B1: 5.493 5.544 THz; gap 0.051 THz
  Split TA, x=0.6667, E1: 4.723 4.804 THz; gap 0.081 THz
all assertions hold
```
